Dear colleague,

In the graded base of an AlGaAs heterojunction bipolar transistor, four gradients move the electrons: those of the electrostatic potential, the electron affinity, the effective mass and the electron density. At uniform temperature they combine into one driving force, the gradient of the electron quasi-Fermi level. I derive this from the Boltzmann equation, separate the four contributions, and then integrate the result across a graded base.

1. CONVENTIONS AND PREMISES

The elementary charge q is positive, so an electron carries −q. All energies are electron energies. J_n is the electrical current density of the electrons and points against their mean velocity. The electrostatic potential is ψ, and the affinity χ is a positive energy. With the local vacuum level written as −qψ, the conduction-band edge is

E_c(r) = −qψ(r) − χ(r).   (1)

The premises are these.

(a) The composition varies slowly enough for an electron to move classically under the Hamiltonian

H(r,k) = E_c(r) + ε(r,k),   (2)

where k is the wave vector and ε is the kinetic energy. At each position ε depends on the magnitude of k alone. The dependence of ε on r expresses the changing effective mass.

(b) The state is steady, and electrons and lattice share one uniform temperature T.

(c) Collisions relax the distribution f towards a local equilibrium f₀ at the rate (f − f₀)/τ. The relaxation time τ may depend on position and on kinetic energy.

(d) The band edge, the quasi-Fermi level and k_BT ln m* change by little compared with k_BT over a mean free path. The solution is therefore taken to first order in τ.

The local equilibrium is the Fermi–Dirac function

f₀ = 1/{exp[(H − E_Fn)/k_BT] + 1}.   (3)

The quasi-Fermi level E_Fn(r) is defined by the requirement that f₀ contain the actual electron density. With the factor 2 for spin,

n(r) = 2/(2π)³ ∫ d³k f₀.   (4)

2. THE BOLTZMANN EQUATION IN A GRADED BAND

Hamilton's equations for (2) are

dr/dt = v = (1/ħ)∇_k H,   ħ dk/dt = −∇_r H.   (5)

The force −∇_r H contains the slope of the band edge and also the change of kinetic energy with position at fixed k. The steady Boltzmann equation is then

v·∇_r f − (1/ħ)∇_r H·∇_k f = −(f − f₀)/τ.   (6)

Write f = f₀ + f₁, with f₁ proportional to τ. On the right stands −f₁/τ, which is of order zero in τ. On the left, f₀ contributes at order zero and f₁ at order one. To leading order, therefore,

f₁ = −τ [v·∇_r f₀ − (1/ħ)∇_r H·∇_k f₀].   (7)

Since T is uniform, f₀ depends on position and wave vector through the difference H − E_Fn. Let ∂f₀/∂H denote the derivative at fixed E_Fn. The chain rule gives

∇_r f₀ = (∂f₀/∂H)(∇_r H − ∇E_Fn),
∇_k f₀ = (∂f₀/∂H) ħv.   (8)

Insert both into the bracket of (7):

(∂f₀/∂H)[v·∇_r H − v·∇E_Fn − ∇_r H·v] = −(∂f₀/∂H) v·∇E_Fn.

The two terms with ∇_r H cancel. What remains is

f₁ = τ (∂f₀/∂H) v·∇E_Fn.   (9)

This correction is odd in k, because v is odd while τ and ∂f₀/∂H are even. It adds nothing to the density, in agreement with definition (4).

3. THE CURRENT

The function f₀ is even in k and carries no current, so

J_n = −q · 2/(2π)³ ∫ d³k v f₁.   (10)

Insert (9). Because ε depends on the magnitude of k, the average of v_i v_j over directions is δ_ij v²/3, and J_n is parallel to ∇E_Fn. Define the mobility by

μ_n = (q/n) · 2/(2π)³ ∫ d³k τ (v²/3)(−∂f₀/∂H).   (11)

Equation (10) becomes

J_n = μ_n n ∇E_Fn.   (12)

This is the first result. Its derivation used Fermi–Dirac statistics at arbitrary degeneracy and an isotropic but otherwise unspecified kinetic energy.

To see that μ_n is the ordinary drift mobility, take a uniform material with uniform density in an electric field E = −∇ψ. The difference E_Fn − E_c is then constant, so ∇E_Fn = ∇E_c = −q∇ψ = qE, and (12) reads J_n = qnμ_n E.

For a parabolic band, ε = ħ²k²/(2m*), and a τ that does not depend on energy, the integral in (11) can be done. By (8), v_x ∂f₀/∂H = (1/ħ)∂f₀/∂k_x. Integration by parts, with f₀ vanishing at large k, gives

2/(2π)³ ∫ d³k v_x² (−∂f₀/∂H) = 2/(2π)³ ∫ d³k f₀ (1/ħ)∂v_x/∂k_x = n/m*.

Hence μ_n = qτ/m* at any degeneracy.

4. SEPARATING THE FOUR GRADIENTS

From here on the band is a single parabolic minimum with position-dependent mass m*(r). Define

N_c = 2[m* k_BT/(2πħ²)]^(3/2),   η = (E_Fn − E_c)/k_BT,   (13)

and the Fermi integral F_j(η) = [1/Γ(j+1)] ∫₀^∞ dt t^j/(e^(t−η) + 1). With t = ε/k_BT, equation (4) becomes n = N_c F_½(η). Differentiate it, using dF_½/dη = F_−½ and N_c ∝ m*^(3/2):

∇n = (3/2) n ∇ln m* + N_c F_−½ ∇η.   (14)

Solve for ∇η and use ∇E_Fn = ∇E_c + k_BT ∇η in (12). With g = F_½/F_−½ this gives

J_n = μ_n n ∇E_c + μ_n k_BT g [∇n − (3/2) n ∇ln m*].   (15)

Now let the electrons be non-degenerate, so that E_c − E_Fn is large compared with k_BT. Both Fermi integrals then tend to e^η, and g tends to 1. In this Boltzmann limit n = N_c exp[(E_Fn − E_c)/k_BT], and

J_n = μ_n n ∇E_c + μ_n k_BT ∇n − (3/2) μ_n n k_BT ∇ln m*.   (16)

The second term is diffusion, qD_n∇n, with the Einstein relation D_n = μ_n k_BT/q. The first and third terms are proportional to n, as a drift current is. With (1) they combine into qμ_n n F_q, where

F_q = −∇ψ − (1/q)∇χ − (3/2)(k_BT/q)∇ln m*.   (17)

The first part of F_q is the electric field. The other two enter the current as electric fields would, and are called quasi-electric fields. The corresponding force on an electron is −qF_q, so the affinity term drives electrons towards larger affinity and the mass term towards larger mass.

Equilibrium confirms the signs. Setting J_n = 0 in (16) and integrating gives n ∝ m*^(3/2) exp(−E_c/k_BT), which is the Boltzmann density at a uniform Fermi level. A heavier mass offers more states and holds more electrons, and the mass term balances the diffusion that this density gradient would cause.

5. THE SAME RESULT FROM MOMENTUM BALANCE

The origin of the factor 3/2 shows when the first moment of the Boltzmann equation is taken directly. Keep the parabolic band, Boltzmann statistics and an energy-independent τ. At fixed k the kinetic energy varies as 1/m*, so

∇_r H = ∇E_c − ε ∇ln m*.   (18)

Because ∇_r·v = (1/ħ)∇_k·∇_r H, the left side of (6) can be written as

∇_r·(v f) − (1/ħ)∇_k·(f ∇_r H).

Multiply by ħk and integrate over k with the weight 2/(2π)³. To leading order f₀ replaces f on the left. The first term gives the divergence of the momentum flux. This flux is n⟨v_i ħk_j⟩ = n k_BT δ_ij, so its divergence is k_BT ∇n. The second term, integrated by parts, gives n⟨∇_r H⟩. On the right stands −n m* V/τ, where V is the mean velocity. Since J_n = −qnV, the right side equals m* J_n/(qτ). Therefore

J_n = (qτ/m*) [k_BT ∇n + n ∇E_c − n⟨ε⟩ ∇ln m*].   (19)

The mean kinetic energy is ⟨ε⟩ = (3/2)k_BT and the prefactor is μ_n, so (19) is (16). The mass term is thus the thermal average of the force that the mass gradient exerts on each electron.

6. THE GRADED p-TYPE BASE

Let x run from the emitter end of the base, x = 0, to the collector end, x = W. The electrons are minority carriers here, and the holes fix the band edges. Assume that the hole quasi-Fermi level, the hole density and the valence-band density of states are uniform across the base. The hole density is a monotonic function of the distance between the valence-band edge E_v and the hole quasi-Fermi level, so E_v is uniform as well, at any hole degeneracy. With E_c = E_v + E_g, where E_g is the gap,

dE_c/dx = dE_g/dx.   (20)

The slope of the gap therefore sets the sum of the electrostatic and affinity terms, however it is shared between them.

Collect the drift terms in an effective potential energy, with m₀ = m*(0):

U(x) = E_c(x) − (3/2)k_BT ln[m*(x)/m₀].   (21)

Then qF_q = dU/dx, and (16) can be written as a total derivative with an integrating factor:

J_n = μ_n (n dU/dx + k_BT dn/dx)
    = μ_n k_BT e^(−U/k_BT) d/dx [n e^(U/k_BT)].   (22)

Without generation or recombination, particle conservation makes J_n independent of x. Take μ_n uniform too, which for μ_n = qτ/m* means that τ varies in proportion to m*. Multiplying (22) by e^(U/k_BT) and integrating from 0 to W gives

J_n ∫₀^W dx e^(U/k_BT) = μ_n k_BT [n_W e^(U(W)/k_BT) − n₀ e^(U(0)/k_BT)],   (23)

where n₀ and n_W are the densities at the two ends.

Let E_g and ln m* vary linearly with x. Let the gap fall by ΔE_g from emitter to collector, and let m_W = m*(W). Then U falls linearly by u k_BT, with

u = ΔE_g/k_BT − (3/2) ln(m₀/m_W).   (24)

The integral in (23) equals e^(U(0)/k_BT) W(1 − e^(−u))/u, and hence

J_n = −(μ_n k_BT/W) · [u/(1 − e^(−u))] · (n₀ − n_W e^(−u)).   (25)

For u → 0 this becomes −μ_n k_BT (n₀ − n_W)/W, the current of pure diffusion. The density profile that belongs to (25) is

n(x) = [n₀(e^u − e^(ux/W)) + n_W(e^(ux/W) − 1)]/(e^u − 1).   (26)

It takes the values n₀ and n_W at the ends, and it falls monotonically when n_W < n₀.

7. A NUMERICAL ILLUSTRATION

Consider a model base of the AlGaAs kind at 300 K with W = 300 nm. The electron densities are n₀ = 10¹⁵ cm⁻³ at the emitter end and n_W = 5 × 10¹⁴ cm⁻³ at the collector end. The following parameters are assumed, so the results belong to the model. The gap falls by an assumed 60 meV towards the collector, while the affinity rises by an assumed 40 meV. The mass falls from an assumed 0.08 to an assumed 0.07 free-electron masses, and the mobility is an assumed 1000 cm²/(V s).

The fall of U from emitter to collector has three parts:

electrostatic potential:   20.0 meV
electron affinity:         40 meV
effective mass:            −5.18 meV
sum, u k_BT:               54.8 meV

The mass part is negative because the heavier end lies at the emitter, so the mass gradient pulls electrons back. The sum corresponds to u = 2.12 and to a field F_q of magnitude 1830 V/cm, directed towards the emitter. It drives electrons towards the collector.

Equation (25) gives J_n = −313 A/cm². The minus sign means that the electrical current flows towards the emitter and the electrons towards the collector. Pure diffusion between the same two densities would give −69.0 A/cm², so the grading multiplies the current by 4.53. Leaving out the mass term would overstate the magnitude of the current by 8.0 percent.

The quasi-Fermi level falls by 72.7 meV across the base. This is the sum of u k_BT and k_BT ln(n₀/n_W), and it equals the integral of |J_n|/(μ_n n) over the base, as (12) requires.

Two premises can be tested with these numbers. The ratio n₀/N_c, taken with the lighter mass, is 0.0022. It lies below 1/100, so the electrons are non-degenerate. For the mean free path take τ times the thermal speed √(3k_BT/m*), with τ = μ_n m*/q and the heavier mass, which gives 18.8 nm. The quasi-Fermi level is steepest at the collector end, where n is smallest, and at that slope it falls by k_BT over 66.2 nm. The mean free path is the shorter of the two lengths, by a factor of 3.5.